**Volmer exchange current: peak at coverage alpha**

For non-interacting sites and a forward barrier \(B+\alpha G\) with \(0<\alpha<1\), the exchange current is largest at coverage \(\theta=\alpha\), where the adsorption free energy is \(G^*=kT\ln[(1-\alpha)/\alpha]\). Here \(G\) refers to the reversible hydrogen potential at 1 bar H₂ and unit proton activity, without configurational entropy, and \(B\) is the barrier at \(G=0\). The program solves a master equation for six sites, built from the two barriers alone, and asserts that its coverage, one-way flux, curvature, limiting slopes and numerical maximum agree with the formulas for four values of \(\alpha\). It also asserts that the flux is monotonic on the tested grid for \(\alpha=0\) and \(\alpha=1\), and that the charge-transfer resistance does not depend on the transfer coefficient for two values of it. Separate maximizations test the peak conditions for low H₂ pressure, a curved barrier and mean-field repulsion. For \(\alpha=0.30\), \(B=0.60\) eV and 298.15 K the output gives \(G^*=21.8\) meV and a peak of 58.4 mA/cm², about 9% above the value at \(G=0\). In mean field, with a repulsion of 0.20 eV at full coverage that the transition state does not feel, the peak moves to a coverage of 0.74.

## Check in Python

```python
"""Volmer step H+ + e- + * <-> H* on equivalent, non-interacting sites.
Result under test: if the forward barrier is B + alpha*G over a family of
surfaces, the exchange current j0 peaks at coverage theta = alpha, where
G = kT ln((1-alpha)/alpha).
G: adsorption free energy at the reversible hydrogen potential (1 bar H2,
unit proton activity), without configurational entropy; x = G/kT.
B: barrier at G = 0; J: current scale e*N*(kT/h)*exp(-B/kT).
Energies are in eV, currents in A/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

qe = const.e
kB_eV = const.k / const.e


def site_group(x, alpha, sites=6):
    """Coverage and one-way adsorption flux from a master equation."""
    up, down = np.exp(-alpha * x), np.exp((1 - alpha) * x)
    rates = np.zeros((sites + 1, sites + 1))
    for n in range(sites):
        adsorb, desorb = up * (sites - n), down * (n + 1)
        rates[n + 1, n] += adsorb
        rates[n, n] -= adsorb
        rates[n, n + 1] += desorb
        rates[n + 1, n + 1] -= desorb
    rates[-1, :] = 1.0
    rhs = np.zeros(sites + 1)
    rhs[-1] = 1.0
    prob = np.linalg.solve(rates, rhs)
    occupied = np.arange(sites + 1)
    coverage = prob @ occupied / sites
    flux = up * (prob @ (sites - occupied)) / sites
    return coverage, flux


def log_flux(x, alpha):
    return np.log(site_group(x, alpha)[1])


def argmax(function, low, high):
    found = minimize_scalar(lambda z: -function(z), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-10})
    return found.x


def peak_energy(alpha, kT):
    return kT * np.log((1 - alpha) / alpha)


def peak_factor(alpha):
    return alpha**alpha * (1 - alpha)**(1 - alpha)


# Isotherm, exchange flux, peak, curvature and tails from the master equation
for a in (0.2, 0.3, 0.5, 0.75):
    for x in (-4.0, -1.0, 0.5, 3.0):
        cov, flux = site_group(x, a)
        langmuir = 1 / (1 + np.exp(x))
        assert abs(cov - langmuir) < 1e-10
        formula = langmuir**a * (1 - langmuir)**(1 - a)
        assert abs(flux / formula - 1) < 1e-9
        h = 0.01
        second = (log_flux(x + h, a) - 2 * log_flux(x, a)
                  + log_flux(x - h, a)) / h**2
        assert abs(second + langmuir * (1 - langmuir)) < 1e-5
    x_top = argmax(lambda z: log_flux(z, a), -6, 6)
    cov_top, flux_top = site_group(x_top, a)
    assert abs(cov_top - a) < 1e-5
    assert abs(x_top - peak_energy(a, 1.0)) < 1e-5
    assert abs(flux_top - peak_factor(a)) < 1e-9
    weak = (log_flux(9.01, a) - log_flux(8.99, a)) / 0.02
    strong = (log_flux(-8.99, a) - log_flux(-9.01, a)) / 0.02
    # the remaining difference from the limit is about exp(-9)
    assert abs(weak + a) < 3e-4 and abs(strong - (1 - a)) < 3e-4

# No interior peak at the end values of alpha
grid = np.linspace(-5, 5, 41)
assert np.all(np.diff([log_flux(x, 0.0) for x in grid]) > 0)
assert np.all(np.diff([log_flux(x, 1.0) for x in grid]) < 0)

# Worked example: rough, round parameters, acid bath at unit proton activity
T = 298.15
alpha = 0.30
B = 0.60
site_density = 1.5e15
kT = kB_eV * T


def current_scale(temperature):
    attempt = const.k * temperature / const.h
    boltz = np.exp(-B / (kB_eV * temperature))
    return qe * site_density * attempt * boltz


J = current_scale(T)
G_peak = peak_energy(alpha, kT)
j_peak = J * peak_factor(alpha)
j_zero = J * site_group(0.0, alpha)[1]
j_weak = J * site_group(0.30 / kT, alpha)[1]
j_strong = J * site_group(-0.30 / kT, alpha)[1]


def half_level(x):
    return log_flux(x, alpha) - np.log(peak_factor(alpha) / 2)


G_half_low = kT * brentq(half_level, -9, G_peak / kT)
G_half_high = kT * brentq(half_level, G_peak / kT, 9)

# Slope of net current at equilibrium, coverage frozen, any transfer factor
R_ct = kT / j_peak
cov, _ = site_group(G_peak / kT, alpha)
k_ads = J * np.exp(-alpha * G_peak / kT)
k_des = J * np.exp((1 - alpha) * G_peak / kT)
for beta in (0.5, 0.8):
    def net_current(eta):
        anodic = k_des * cov * np.exp((1 - beta) * eta / kT)
        cathodic = k_ads * (1 - cov) * np.exp(-beta * eta / kT)
        return anodic - cathodic
    step = 1e-5
    slope = (net_current(step) - net_current(-step)) / (2 * step)
    assert abs(slope * R_ct - 1) < 1e-6

# Hydrogen pressure other than 1 bar: the reversible potential moves
pressure = 0.01
U_rev = -0.5 * kT * np.log(pressure)


def log_current_pressure(G_std, beta=0.5):
    free = 1 / (1 + np.exp(-(G_std + U_rev) / kT))
    return -(alpha * G_std + beta * U_rev) / kT + np.log(free)


G_pressure = argmax(log_current_pressure, -0.3, 0.3)
shift_pressure = 0.5 * kT * np.log(pressure)
assert abs(G_pressure - G_peak - shift_pressure) < 1e-6
cov_pressure = 1 / (1 + np.exp((G_pressure + U_rev) / kT))
assert abs(cov_pressure - alpha) < 1e-5


# Curved barrier B + alpha*G + G^2/(16 B). Equal crossing parabolas have this
# quadratic term but slope 1/2 at G=0; it is borrowed here as a size estimate.
def log_current_curved(G):
    barrier = B + alpha * G + G**2 / (16 * B)
    return -barrier / kT - np.log1p(np.exp(-G / kT))


G_curved = argmax(log_current_curved, -0.3, 0.3)
cov_curved = 1 / (1 + np.exp(G_curved / kT))
assert abs(cov_curved - (alpha + G_curved / (8 * B))) < 1e-5

# Mean-field repulsion g*theta; the transition state feels a share of it
g = 0.20
gamma = g / kT


def crowded_coverage(G0):
    def balance(th):
        return np.log(th / (1 - th)) + (G0 + g * th) / kT
    return brentq(balance, 1e-12, 1 - 1e-12, xtol=1e-15)


def crowded_peak(share):
    def log_current(G0):
        th = crowded_coverage(G0)
        barrier = alpha * G0 + share * g * th
        return -barrier / kT + np.log(1 - th)
    G0 = argmax(log_current, -0.5, 0.3)
    return G0, crowded_coverage(G0)


G_follow, cov_follow = crowded_peak(alpha)
G_blind, cov_blind = crowded_peak(0.0)
assert abs(cov_follow - alpha) < 1e-5
assert abs(G_follow - (G_peak - g * alpha)) < 1e-5
for share, th in ((alpha, cov_follow), (0.0, cov_blind),
                  (0.6, crowded_peak(0.6)[1])):
    left = th * (1 + share * gamma * (1 - th))
    right = alpha * (1 + gamma * th * (1 - th))
    assert abs(left - right) < 1e-5
assert abs(cov_blind - alpha) > 0.1

# Further neglected effects, sized with rough typical inputs
scatter = 0.05
scatter_factor = np.exp(scatter / kT)
wavenumber = 1000.0
quantum = const.h * const.c * wavenumber * 100
wigner = 1 + (quantum / (const.k * T))**2 / 24
T_cross = quantum / (2 * np.pi * const.k)
T_hot = 333.15
G_hot = peak_energy(alpha, kB_eV * T_hot)
j_hot = current_scale(T_hot) * peak_factor(alpha)
diffusivity = 4e-5
solubility = 0.8e-6
film = 15e-4
faraday = const.e * const.N_A
j_limit = 2 * faraday * diffusivity * solubility / film

print(f"Temperature: {T:.2f} K; kT: {1e3*kT:.2f} meV")
print(f"Slope alpha: {alpha:.2f}; barrier B at G=0: {B:.2f} eV")
print(f"Site density: {site_density:.1e} cm^-2")
print(f"Charge of one H per site: {1e6*qe*site_density:.0f} uC/cm2")
print(f"Attempt rate kT/h: {const.k*T/const.h:.3e} s^-1")
print(f"Current scale J: {1e3*J:.1f} mA/cm2")
print(f"Coverage at peak (master equation): {cov:.4f}")
print(f"Adsorption free energy at peak: {1e3*G_peak:.2f} meV")
print(f"The same in kJ/mol: {G_peak*faraday/1e3:.2f} kJ/mol")
print(f"Peak factor j0/J: {peak_factor(alpha):.4f}")
print(f"Peak exchange current: {1e3*j_peak:.1f} mA/cm2")
print(f"Exchange current at G=0: {1e3*j_zero:.1f} mA/cm2")
print(f"Ratio peak / value at G=0: {j_peak/j_zero:.3f}")
print(f"Exchange current at G=+0.30 eV: {1e3*j_weak:.3f} mA/cm2")
print(f"Exchange current at G=-0.30 eV: {1e3*j_strong:.4f} mA/cm2")
print(f"Half-maximum, strong side: G = {1e3*G_half_low:.1f} meV")
print(f"Half-maximum, weak side: G = {1e3*G_half_high:.1f} meV")
print(f"Charge-transfer resistance at peak: {R_ct:.3f} ohm cm2")
print(f"Line allowed from G = {-B/alpha:.2f} eV")
print(f"Line allowed up to G = {B/(1-alpha):.2f} eV")
print(f"H2 pressure, low case: {pressure:.2f} bar")
print(f"Shift of peak G at that pressure: {1e3*shift_pressure:.1f} meV")
print(f"Standard G at peak, that pressure: {1e3*G_pressure:.1f} meV")
print(f"Curved barrier, peak G: {1e3*G_curved:.2f} meV")
print(f"Curved barrier, peak coverage: {cov_curved:.4f}")
print(f"Repulsion g at full coverage: {g:.2f} eV")
print(f"Share s=alpha: peak coverage {cov_follow:.4f}")
print(f"Share s=alpha: zero-coverage G {1e3*G_follow:.1f} meV")
print(f"Share s=0: peak coverage {cov_blind:.4f}")
print(f"Share s=0: zero-coverage G {1e3*G_blind:.1f} meV")
print(f"Scatter of barriers about the line: {scatter:.2f} eV")
print(f"Factor in current from that scatter: {scatter_factor:.2f}")
print(f"Barrier wavenumber for H: {wavenumber:.0f} cm^-1")
print(f"Wigner tunnelling factor: {wigner:.2f}")
print(f"Tunnelling crossover temperature: {T_cross:.0f} K")
print(f"Warm bath temperature: {T_hot:.2f} K")
print(f"Warm bath, peak G: {1e3*G_hot:.2f} meV")
print(f"Warm bath, peak exchange current: {1e3*j_hot:.0f} mA/cm2")
print(f"H2 diffusivity: {diffusivity:.1e} cm2/s")
print(f"Dissolved H2: {1e6*solubility:.2f} mmol/L")
print(f"Diffusion layer: {1e4*film:.0f} um")
print(f"H2 oxidation limiting current: {1e3*j_limit:.2f} mA/cm2")
print(f"Ratio peak j0 / limiting current: {j_peak/j_limit:.1f}")
print("every check passed")
```

Running it gives:

```
Temperature: 298.15 K; kT: 25.69 meV
Slope alpha: 0.30; barrier B at G=0: 0.60 eV
Site density: 1.5e+15 cm^-2
Charge of one H per site: 240 uC/cm2
Attempt rate kT/h: 6.212e+12 s^-1
Current scale J: 107.6 mA/cm2
Coverage at peak (master equation): 0.3000
Adsorption free energy at peak: 21.77 meV
The same in kJ/mol: 2.10 kJ/mol
Peak factor j0/J: 0.5429
Peak exchange current: 58.4 mA/cm2
Exchange current at G=0: 53.8 mA/cm2
Ratio peak / value at G=0: 1.086
Exchange current at G=+0.30 eV: 3.241 mA/cm2
Exchange current at G=-0.30 eV: 0.0304 mA/cm2
Half-maximum, strong side: G = -41.1 meV
Half-maximum, weak side: G = 110.5 meV
Charge-transfer resistance at peak: 0.440 ohm cm2
Line allowed from G = -2.00 eV
Line allowed up to G = 0.86 eV
H2 pressure, low case: 0.01 bar
Shift of peak G at that pressure: -59.2 meV
Standard G at peak, that pressure: -37.4 meV
Curved barrier, peak G: 21.23 meV
Curved barrier, peak coverage: 0.3044
Repulsion g at full coverage: 0.20 eV
Share s=alpha: peak coverage 0.3000
Share s=alpha: zero-coverage G -38.2 meV
Share s=0: peak coverage 0.7444
Share s=0: zero-coverage G -176.3 meV
Scatter of barriers about the line: 0.05 eV
Factor in current from that scatter: 7.00
Barrier wavenumber for H: 1000 cm^-1
Wigner tunnelling factor: 1.97
Tunnelling crossover temperature: 229 K
Warm bath temperature: 333.15 K
Warm bath, peak G: 24.32 meV
Warm bath, peak exchange current: 759 mA/cm2
H2 diffusivity: 4.0e-05 cm2/s
Dissolved H2: 0.80 mmol/L
Diffusion layer: 15 um
H2 oxidation limiting current: 4.12 mA/cm2
Ratio peak j0 / limiting current: 14.2
every check passed
```
